# Slowly decaying Bloch multipliers from contour moments on an annulus

## What symmetry fixes

Let a crystal repeat along $z$ with layer spacing $a$. In the gap, a state that leaks out of a metal contact changes from one layer to the next by a dimensionless factor $\lambda$. After $p$ layers its amplitude is $|\lambda|^p$. Writing this as $e^{-pa/\ell}$ fixes the decay length,

$$\ell=-\frac{a}{\ln|\lambda|},\qquad |\lambda|<1 .$$

A long tail therefore means $|\lambda|$ just below one.

A second argument fixes the region to search. Let $H_0$ be the real symmetric Hamiltonian of one layer with $n$ orbitals, and $H_1$ the real coupling to the next layer. Inserting layer amplitudes $\lambda^j\phi$ into the Schrödinger equation and dividing by $\lambda^j$ gives

$$T(\lambda)\phi=0,\qquad T(z)=\frac{H_1^T}{z}+(H_0-E)+zH_1 .$$

For real $E$, taking the adjoint at the reflected point $1/z^*$ gives

$$T(1/z^*)^\dagger=\left[z^*H_1^T+(H_0-E)+\frac{H_1}{z^*}\right]^\dagger=zH_1+(H_0-E)+\frac{H_1^T}{z}=T(z).$$

If $T(z)$ is singular at $\lambda$, it is also singular at $1/\lambda^*$. Each decaying mode has a growing partner, and the natural search region is the annulus $\rho<|z|<1/\rho$. Choosing the shortest decay length of interest, $\ell_c$, sets $\rho=e^{-a/\ell_c}$.

Multiplying $T(\lambda)\phi=0$ by $\lambda$ gives a quadratic eigenproblem. With $\psi=\lambda\phi$ it becomes linear, at twice the order:

$$\begin{pmatrix}0&1\\-H_1^T&-(H_0-E)\end{pmatrix}\begin{pmatrix}\phi\\\psi\end{pmatrix}=\lambda\begin{pmatrix}1&0\\0&H_1\end{pmatrix}\begin{pmatrix}\phi\\\psi\end{pmatrix}.$$

Full diagonalisation of this pencil returns all $2n$ roots, including the fast ones that are not wanted.

## Two orbitals by hand

Take one conduction and one valence orbital per layer, with

$$H_0=\begin{pmatrix}m&0\\0&-m\end{pmatrix},\qquad H_1=t\begin{pmatrix}-1&-1\\1&1\end{pmatrix},\qquad m>2t>0 .$$

Energies are measured from midgap. Since $\det H_1=0$, a transfer matrix containing $H_1^{-1}$ does not exist, but $T(z)$ is well defined. With $g=m-t(z+1/z)$ and $d=t(z-1/z)$,

$$T=\begin{pmatrix}g-E&-d\\d&-g-E\end{pmatrix},\qquad \det T=E^2-g^2+d^2 .$$

Because $(z-1/z)^2=(z+1/z)^2-4$, the squares of $z+1/z$ cancel:

$$\det T=2mt\left(z+\frac1z\right)-(m^2+4t^2-E^2).$$

The multipliers therefore obey

$$\lambda+\frac1\lambda=\frac{m^2+4t^2-E^2}{2mt}.\tag{1}$$

At $E=0$ the right side is $m/2t+2t/m$, so the decaying root is $\lambda=2t/m$.

Now obtain this root from contour integrals. The inverse is

$$T^{-1}=\frac{1}{\det T}\begin{pmatrix}-g-E&d\\-d&g-E\end{pmatrix}.$$

At $E=0$ and $z=\lambda=2t/m$ we have $d=2t^2/m-m/2=-g$. The derivative of the determinant is $2mt(1-1/\lambda^2)=2md/\lambda=-2mg/\lambda$. Dividing the matrix by this derivative gives the residue

$$R_\lambda=\frac{\lambda}{2m}\begin{pmatrix}1&1\\-1&-1\end{pmatrix}=\frac{\lambda^2}{4t}\begin{pmatrix}1\\-1\end{pmatrix}(1,\,1),$$

where $1/m=\lambda/2t$ was used. At $z=1/\lambda$ the sign of $d$ reverses, so $d=g$. The derivative is $2mt(1-\lambda^2)=2m\lambda g$, and

$$R_{1/\lambda}=-\frac{1}{4t}\begin{pmatrix}1\\1\end{pmatrix}(1,\,-1).$$

Probe the inverse with $v=(1,0)^T$. Define the moment $S_k$ as the integral of $z^kT^{-1}v/(2\pi i)$ over the outer circle minus that over the inner circle, both counterclockwise. The residue theorem gives

$$S_k=\frac{\lambda^{k+2}}{4t}\begin{pmatrix}1\\-1\end{pmatrix}-\frac{\lambda^{-k}}{4t}\begin{pmatrix}1\\1\end{pmatrix}.$$

The first component minus the second is $s_k=\lambda^{k+2}/2t$. Hence $s_0/s_{-1}=\lambda$: two moments have returned the multiplier without a search for roots. In a larger problem the separating combination is not known beforehand, and a small eigenproblem finds it.

The example also shows why the growing partner is useful. If only $\phi=(1,-1)^T$ were kept, the projected problem would be

$$\phi^TT(z)\phi=g+d-d-g=0$$

for every $z$. It contains no information about $\lambda$. With $(1,1)^T$ added, the basis spans both orbitals and the original problem is recovered.

## What a finite number of nodes does

On a circle of radius $r$, take $N$ equally spaced points shifted by half a step, $z_j=re^{2\pi i(j+1/2)/N}$. Since $dz=iz\,d\theta$, the trapezoidal rule replaces $\oint f\,dz/(2\pi i)$ by the average of $z_jf(z_j)$. For one pole we need the average of $z^{k+1}/(z-\lambda)$.

For $|\lambda|<r$, expand this as $\sum_{q\ge0}\lambda^qz^{k-q}$. The average of a power of $z$ vanishes unless the power is a multiple of $N$, and $z_j^N=-r^N$. Only $q=k+pN$ with integer $p$ survives, contributing $\lambda^{k+pN}(-r^{-N})^p$. For $0\le k<N$ the sum starts at $p=0$ and gives

$$\frac{\lambda^k}{1+(\lambda/r)^N}.$$

For $-N\le k<0$ it starts at $p=1$, which subtracts $\lambda^k$. Both sides are rational functions of $\lambda$, so the result also holds for $|\lambda|>r$. The subtracted term is the same on both circles and cancels in their difference. Each mode therefore enters with $\lambda^kF(\lambda)$ in place of $\lambda^k$, where

$$F(\lambda)=\frac{1}{1+(\rho\lambda)^N}-\frac{1}{1+(\lambda/\rho)^N}.\tag{2}$$

Well inside the annulus $F\approx1$. Below it, $F\approx(\lambda/\rho)^N$ once this power is small. For positive $\lambda$, $F$ rises to about one half at the boundary; for complex $\lambda$ close to a node, $|F|$ can be much larger. Modes close to the boundary therefore leak in. For $-N\le k<N-1$, a constant part of $T^{-1}$ contributes equally on both circles and cancels.

In the two-orbital example $s_0$ and $s_{-1}$ carry the same factor $F(\lambda)$, so $s_0/s_{-1}$ remains $\lambda$ even for a coarse rule with $N\ge2$. With many modes, leakage does harm when the subspace is too small to hold the leaking modes as well.

## The general method

Near a simple root write $T^{-1}=R/(z-\lambda)+R_0+\dots$. The leading terms of $TT^{-1}=1$ and $T^{-1}T=1$ give $T(\lambda)R=0$ and $RT(\lambda)=0$. Hence $R=c\,\phi\chi^\dagger$, with $\chi^\dagger T(\lambda)=0$. The next order of $TT^{-1}=1$ is $T(\lambda)R_0+T'(\lambda)R=1$. Multiplying from the left by $\chi^\dagger$ removes $R_0$ and gives $c=1/(\chi^\dagger T'\phi)$.

Replace the probe vector by a random real $n\times K$ block $V$. The computed moments are then

$$S_k=\sum_\lambda\lambda^kF(\lambda)\,\frac{\phi\,\chi^\dagger V}{\chi^\dagger T'(\lambda)\phi}.\tag{3}$$

This form assumes semisimple finite roots, meaning as many eigenvectors as the multiplicity, and an inverse that stays finite at $z=0$ and $z=\infty$. The procedure is as follows.

1. At each outer node $z_j$, factorise $T(z_j)$ into triangular matrices and solve $T(z_j)X=V$. The inner node at the same angle is $1/z_j^*$, where the matrix is $T(z_j)^\dagger$. The same factors solve that system too.
2. Accumulate $M$ moments, with $k$ from $-M/2$ to $M/2-1$. For real matrices, nodes in the lower half plane give complex conjugates, so $N/2$ factorisations suffice.
3. Place the moments side by side. Take a singular value decomposition and keep the left vectors whose singular values exceed a small fraction of the largest. They form the basis $U$.
4. Solve the projected problem $U^\dagger T(\lambda)Uc=0$ by the linearisation above. Keep roots that lie in the annulus and whose normalised vector $\phi=Uc$ has a small residual $\|T(\lambda)\phi\|$.

The block width has a lower limit. Modes sharing one $\lambda$ carry the same factor $\lambda^k$ in every moment, so additional moments add no new combinations of them. Their contribution has rank at most $K$, so $K$ should reach the largest multiplicity. A narrower block succeeds only if vectors of other roots supply the missing directions, as happens when the basis fills the whole space of a very small problem. The total number of independent moment vectors must also cover the wanted modes and those that leak appreciably.

The reciprocal annulus improves the accuracy. By the adjoint symmetry, the left vector $\chi$ at $\lambda$ is the right vector at $1/\lambda^*$, so $U$ approximates both. Suppose $U$ contains $\phi+\delta$, the computed vector, and $\chi+\eta$. With $\mu$ the computed root, the projected equation implies

$$0=(\chi+\eta)^\dagger T(\mu)(\phi+\delta).$$

Expand $T(\mu)=T(\lambda)+(\mu-\lambda)T'(\lambda)$ and use $\chi^\dagger T(\lambda)=0$ and $T(\lambda)\phi=0$. To leading order,

$$\mu-\lambda=-\frac{\eta^\dagger T(\lambda)\delta}{\chi^\dagger T'(\lambda)\phi}.$$

The error is a product of two small errors. If the growing modes are left out, $\eta$ is generally not small and the error becomes linear in $\delta$.

The number of roots can be found separately. The phase of $\det T$ winds $w$ times around the outer circle. The symmetry makes the inner winding $-w$. There are no poles in the annulus, so it contains $w-(-w)=2w$ roots, counted with multiplicity.

## A small lattice diagonalised in full

Let each layer now be a periodic square of cells, each with the two orbitals above. Lateral hopping $t_s$ adds to $m$ the kinetic energy

$$\tau=2t_s(2-\cos q_x-\cos q_y).$$

The hoppings follow from a gap $E_g$ and an effective mass $m^*$. Setting $z=e^{ik}$ in $\det T=0$, with $m=E_g/2+2t$ at $\tau=0$, gives

$$E^2=(m-2t\cos k)^2+4t^2\sin^2k\approx\left(\frac{E_g}{2}+tk^2\right)^2+4t^2k^2 .$$

Hence $E\approx E_g/2+tk^2+4t^2k^2/E_g$. Equating the $k^2$ terms to $\hbar^2k^2/(2m^*a^2)$ yields

$$2t+\frac{8t^2}{E_g}=\frac{\hbar^2}{m^*a^2}=2t_s .$$

The last equality gives the lateral directions the same mass. For $E_g=1.42$ eV, $m^*=0.067$ free-electron masses and $a=0.565$ nm, this gives $t=0.637$ eV and $t_s=1.781$ eV.

A layer of $6\times6$ cells has $n=72$. Give every orbital a random energy between $-0.2$ and $0.2$ eV, the same in each layer, and set $E=0.4$ eV. The linearised problem has order 144. Since $H_1$ has rank 36, half of the roots lie at zero or infinity, and 72 are finite and nonzero.

For the contour take $\rho=0.28$, $N=48$, $K=10$ and $M=4$. It returns ten roots. Full diagonalisation finds the same ten, with a largest difference of $10^{-14}$ in $\lambda$. The five decaying ones are 0.6936, 0.3450, 0.3438, 0.3424 and 0.3397. The determinant winds five times around the outer circle, again giving ten.

To see the two error laws, take the exact eigenvectors from the full diagonalisation and add random vectors of roughly unit norm, multiplied first by $10^{-4}$ and then by $10^{-5}$. With both decaying and growing vectors in the basis, the error of the slowest multiplier falls from $4.4\times10^{-9}$ to $4.4\times10^{-11}$. With the decaying vectors alone it falls from $6.7\times10^{-5}$ to $6.7\times10^{-6}$.

Without disorder, four of the five decaying modes become degenerate. A block of ten still finds all ten roots in the annulus. A block of two, even with eight moments, finds six: on each side, the single mode and two of the four degenerate ones.

The multiplier can also be seen in real space. Take a slab of 40 layers with $3\times3$ cells each. Draw new random orbital energies in the same range for one layer, and repeat them in every layer. Diagonalise the whole slab and form the Green function $G=\sum_\nu|\nu\rangle\langle\nu|/(E-\varepsilon_\nu)$ between layer 1 and later layers. Far from both ends the slowest mode dominates, so the norm of $G$ falls by its $|\lambda|$ per layer. Between layers 15 and 16 the ratio is 0.67752, and the contour method gives the same value to these digits.

## A gap-state tail in a large supercell

A $24\times24$ supercell has a side of 13.56 nm and $n=1152$, so full linearisation would have order 2304. To keep decay lengths above 0.95 nm, set $\rho=e^{-0.565/0.95}=0.552$. With $N=64$, $K=24$ and $M=6$, the contour needs 32 sparse factorisations. At midgap the subspace has dimension 74.

For the slowest midgap mode, $m=0.710+1.275=1.985$ eV. Equation (1) then gives

$$\lambda=\frac{1.275}{1.985}=0.642,\qquad \ell=\frac{0.565}{0.443}=1.28\ \text{nm}.$$

The contour finds this mode and two fourfold groups:

| $E$ (eV) | $\lambda$ | Multiplicity | $\ell$ (nm) |
|---|---|---|---|
| 0 | 0.642 | 1 | 1.28 |
| 0 | 0.605 | 4 | 1.13 |
| 0 | 0.572 | 4 | 1.01 |
| 0.4 | 0.693 | 1 | 1.54 |
| 0.4 | 0.643 | 4 | 1.28 |
| 0.4 | 0.602 | 4 | 1.11 |

With the growing partners there are 18 roots at each energy. They agree with equation (1) to within $10^{-14}$ in $\lambda$. The fourfold groups have one lateral wavevector component, or both, equal to $\pm2\pi/24$. Their lateral kinetic energy raises $m$ and shortens the tail.

At 0.4 eV the next decaying root, 0.537, lies just outside the annulus and has weight $F=0.16$. This leakage does no visible harm because the subspace has room for that mode. The position test then discards it.

The approach to a band edge shows where the method needs care. For $\tau=0$, subtracting 2 from equation (1) gives

$$\lambda+\frac1\lambda-2=\frac{(m-2t)^2-E^2}{2mt}=\frac{(E_g/2)^2-E^2}{2mt}.$$

With $\lambda=e^{-a/\ell}$ and $\ell\gg a$, the left side is $(a/\ell)^2$. The length thus diverges as $[(E_g/2)^2-E^2]^{-1/2}$. At the edge $\lambda$ and $1/\lambda$ merge at one, the eigenvectors coalesce, and equation (3) no longer applies.

Now add a lateral potential, uniform in depth, of $-0.12\cos(2\pi x/L)-0.08\cos(2\pi y/L)$ eV, where $L$ is the supercell side. It shifts both orbitals equally. Holding it uniform in depth is a simplification: without extra charge, a lateral variation of this period fades as $e^{-2\pi z/L}$, by half over 1.5 nm. The lengths below therefore belong to this model and do not describe an uneven contact barrier. At $E=0.4$ eV the slowest decay length rises from 1.54 to 1.66 nm. Shift-invert Arnoldi iteration on the linearised problem gives the same decaying multipliers to within $10^{-14}$.

A local estimate uses only the potential minimum, $-0.20$ eV. It puts $E=0.60$ eV into equation (1) and predicts 2.37 nm. That estimate treats the state as if it sat entirely at the minimum. The actual state spreads over regions of higher potential and has lateral kinetic energy, and both shorten the tail.

## Beside real GaAs

The gap and spacing are rough room-temperature values for GaAs, and the mass is its low-temperature value (about 0.063 at room temperature). The symmetric two-band lattice is not its full band structure. The midgap amplitude length of 1.28 nm corresponds to a density length of 0.64 nm for this slowest mode. The induced density summed over all lateral wavevectors falls faster: in this model its local decay length is about 0.2 to 0.45 nm over the first three layers and approaches 0.64 nm only slowly with depth.

The continuum two-band relation $E^2=(E_g/2)^2+(\hbar vk)^2$, with $k$ now a wavevector and $m^*=E_g/2v^2$, gives $\ell=\hbar/\sqrt{m^*E_g/2}=1.27$ nm at midgap. The lattice therefore changes the length by about 1%. Real GaAs breaks the symmetry between the bands: using a rough light-hole mass of 0.08 for both shortens the continuum length to 1.16 nm. A gap wider by 0.1 eV, roughly the change on cooling, shortens it by about 7% at fixed $v$. Matching pairs of gap and mass give 1.30 nm at room temperature (1.424 eV, 0.063) and 1.22 nm at low temperature (1.519 eV, 0.067).

For a doping of $10^{17}$ cm$^{-3}$, a band bending of 0.8 V and a relative permittivity of 13, the depletion formula gives a peak field of 0.15 MV/cm. The potential then drops by 0.019 eV over one decay length, and moving $E$ that far from midgap leaves 1.28 nm unchanged at this precision. Nearer the band edge the field matters more: at $E=0.4$ eV it changes the local decay length by 3 to 9 per cent over the first five layers, more with increasing depth. The classical image shift is 0.022 eV at a depth of 1.28 nm and grows towards the metal.

The model also omits other tails. For decay along [001], a parabolic heavy-hole band of mass 0.35 gives 0.39 nm at midgap. For the L valley, take the [001] mass of 0.11, an edge 0.3 eV above the conduction minimum and a local gap $G=2.92$ eV. With $D$ the depth of $E$ below that edge, $\ell^{-2}=(2m^*/\hbar^2)D(1-D/G)$ gives 0.72 nm at midgap and 0.85 nm at $E=0.4$ eV. In these [001] estimates both tails fall below the 0.95 nm cutoff. This depends on direction: the lightest L mass is about 0.075 along [110] and 0.084 along [111], which gives 1.03 and 0.97 nm at $E=0.4$ eV, above the cutoff. They can still matter in the first layers, where the bonding at the contact sets the amplitude of each mode.
